# Relativistic α² correction to the dissociation energy of H₂: a numerical check

```python
# Result under test: the order-alpha^2 correction to the dissociation energy of H2,
#   D_rel = alpha^2 * (2 e_H - e_H2),  about -0.53 cm^-1 in the v=0, J=0 state,
#   e = -<p1^4+p2^4>/8 + (pi/2) sum_iA <delta(r_iA)> + pi <delta(r12)>
#       - (1/2) <p1_i (delta_ij/r12 + r12_i r12_j/r12^3) p2_j>.
# Symbols: R bond length; basis functions
#   exp(-a|r1-A|^2 - b|r2-B|^2 - c r12^2), centres A, B on the molecular axis z.
# Hartree atomic units throughout; infinitely heavy nuclei for the electrons.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import erf
from scipy.stats import qmc
from numpy.polynomial import Polynomial
from pyscf import gto, scf, fci

alpha = constants.fine_structure
to_cm = constants.physical_constants['hartree-inverse meter relationship'][0] / 100
proton_mass = constants.m_p / constants.m_e
unit_cm = alpha**2 * to_cm


def boys(t):
    """Boys functions F0 and F1, and exp(-t)."""
    t = np.maximum(t, 1e-20)
    root = np.sqrt(t)
    f0 = 0.5 * np.sqrt(np.pi) * erf(root) / root
    decay = np.exp(-t)
    series = 1/3 - t/5 + t*t/14 - t*t*t/54
    f1 = np.where(t < 1e-3, series, (f0 - decay) / (2*t))
    return f0, f1, decay


def shell_density(offset, var, r):
    """Gaussian density averaged over a sphere of radius r about the origin."""
    d = np.maximum(np.abs(offset), 1e-4)
    pair = np.exp(-(r - d)**2/(2*var)) - np.exp(-(r + d)**2/(2*var))
    return pair*var/(2*r*d)/(2*np.pi*var*np.sqrt(2*np.pi*var))


def elements(k, l, R, radii=()):
    """Overlap, kinetic, nuclear attraction, repulsion, p1^4+p2^4,
    sum of nuclear deltas, delta(r12), grad1.T.grad2; then, for each radius,
    the sphere-averaged densities of r12 and of the four r_iA."""
    ak, bk, ck, Ak, Bk = k
    al, bl, cl, Al, Bl = l
    a, b, c = ak + al, bk + bl, ck + cl
    det = a*b + c*(a + b)
    v1, v2 = ak*Ak + al*Al, bk*Bk + bl*Bl
    u1 = ((b + c)*v1 + c*v2) / det
    u2 = (c*v1 + (a + c)*v2) / det
    w = (b*v1 - a*v2) / det
    d1k, d1l, d2k, d2l = u1 - Ak, u1 - Al, u2 - Bk, u2 - Bl
    exponent = ak*d1k**2 + al*d1l**2 + bk*d2k**2 + bl*d2l**2 + c*w**2
    S = np.pi**3 / (det*np.sqrt(det)) * np.exp(-exponent)
    C11, C22, C12 = (b + c)/(2*det), (a + c)/(2*det), c/(2*det)

    def cov(x, y):
        return x[0]*y[0]*C11 + (x[0]*y[1] + x[1]*y[0])*C12 + x[1]*y[1]*C22

    # gradient of a basis function is -2 g times the function, g linear in r1, r2
    gk = [(ak + ck, -ck), (-ck, bk + ck)]
    gl = [(al + cl, -cl), (-cl, bl + cl)]
    mk = [ak*d1k + ck*w, bk*d2k - ck*w]
    ml = [al*d1l + cl*w, bl*d2l - cl*w]
    kinetic, p4 = 0.0, 0.0
    for i in (0, 1):
        r = cov(gk[i], gl[i])
        mm = mk[i]*ml[i]
        kinetic = kinetic + 2*(3*r + mm)
        lap_k = 4*(3*cov(gk[i], gk[i]) + mk[i]**2) - 6*gk[i][i]
        lap_l = 4*(3*cov(gl[i], gl[i]) + ml[i]**2) - 6*gl[i][i]
        p4 = p4 + 16*(6*r*r + 4*r*mm) + lap_k*lap_l
    attraction, delta_nuc = 0.0, 0.0
    for u, var in ((u1, C11), (u2, C22)):
        pref = np.sqrt(2/(np.pi*var))
        dens = 1/(2*np.pi*var*np.sqrt(2*np.pi*var))
        for nucleus in (-R/2, R/2):
            t = np.maximum((u - nucleus)**2/(2*var), 1e-20)
            root = np.sqrt(t)
            attraction = attraction - pref*0.5*np.sqrt(np.pi)*erf(root)/root
            delta_nuc = delta_nuc + dens*np.exp(-t)
    s = (a + b)/(2*det)
    f0, f1, decay = boys(w*w/(2*s))
    pref = np.sqrt(2/(np.pi*s))
    repulsion = pref*f0
    delta_ee = decay/(2*np.pi*s*np.sqrt(2*np.pi*s))
    beta_k, beta_l = cov(gk[0], (1, -1))/s, cov(gl[1], (1, -1))/s
    rho = cov(gk[0], gl[1]) - beta_k*beta_l*s
    nk, nl = mk[0] - beta_k*w, ml[1] - beta_l*w
    diff = f0 - f1
    tensor = 4*pref*(4*rho*f0 + 2*nk*nl*diff + 2*(nk*beta_l + nl*beta_k)*w*diff
                     + 2*beta_k*beta_l*(w*w*diff + 2*s*f0))
    result = [S, S*kinetic, S*attraction, S*repulsion, S*p4,
              S*delta_nuc, S*delta_ee, S*tensor]
    for radius in radii:
        near = sum(shell_density(u - nucleus, var, radius)
                   for u, var in ((u1, C11), (u2, C22)) for nucleus in (-R/2, R/2))
        result += [S*shell_density(w, s, radius), S*near]
    return result


def images(p):
    """The function and its copies under exchange and inversion."""
    a, b, c, A, B = p
    return [(a, b, c, A, B), (b, a, c, B, A), (a, b, c, -A, -B), (b, a, c, -B, -A)]


# ---- test: matrix elements against quadrature with finite-difference derivatives
def basis_value(p, r1, r2):
    a, b, c, A, B = p
    z = np.array([0.0, 0.0, 1.0])
    return np.exp(-a*((r1 - A*z)**2).sum(-1) - b*((r2 - B*z)**2).sum(-1)
                  - c*((r1 - r2)**2).sum(-1))


def derivatives(p, r1, r2, h=1e-3):
    f = basis_value(p, r1, r2)
    grads, laps = [], []
    for electron in (0, 1):
        g, lap = [], 0.0
        for e in np.eye(3)*h:
            s1, s2 = (e, 0*e) if electron == 0 else (0*e, e)
            plus = basis_value(p, r1 + s1, r2 + s2)
            minus = basis_value(p, r1 - s1, r2 - s2)
            g.append((plus - minus)/(2*h))
            lap = lap + (plus + minus - 2*f)/h**2
        grads.append(np.stack(g, -1))
        laps.append(lap)
    return f, grads, laps


def centre_integrals(k, l, rel):
    """Integrate over the midpoint of the electrons at fixed r1-r2."""
    a, b = k[0] + l[0], k[1] + l[1]
    x, wt = np.polynomial.hermite.hermgauss(4)
    pts = np.array(np.meshgrid(x, x, x, indexing='ij')).reshape(3, -1).T
    wts = np.einsum('i,j,k->ijk', wt, wt, wt).ravel()
    wts = wts*np.exp((pts**2).sum(1))/(a + b)**1.5
    shift = np.array([0, 0, k[0]*k[3] + l[0]*l[3] + k[1]*k[4] + l[1]*l[4]])
    mid = (shift - (a - b)*rel/2)/(a + b)
    X = mid[:, None, :] + pts[None]/np.sqrt(a + b)
    r1, r2 = X + rel[:, None, :]/2, X - rel[:, None, :]/2
    fk, gk, lk = derivatives(k, r1, r2)
    fl, gl, ll = derivatives(l, r1, r2)
    dist = np.linalg.norm(rel, axis=1)[:, None]
    along_k = (gk[0]*rel[:, None, :]).sum(-1)
    along_l = (gl[1]*rel[:, None, :]).sum(-1)
    integrands = [fk*fl, 0.5*((gk[0]*gl[0]).sum(-1) + (gk[1]*gl[1]).sum(-1)),
                  fk*fl/dist, lk[0]*ll[0] + lk[1]*ll[1],
                  (gk[0]*gl[1]).sum(-1)/dist + along_k*along_l/dist**3]
    return np.array([f @ wts for f in integrands])


pair_k, pair_l = (0.7, 0.4, 0.3, 0.7, -0.5), (0.5, 0.9, 0.2, -0.7, 0.3)
xr, wr = np.polynomial.legendre.leggauss(50)
xt, wtheta = np.polynomial.legendre.leggauss(24)
radius, wr = 3.5*(xr + 1), 3.5*wr
rad, cosine = [g.ravel() for g in np.meshgrid(radius, xt, indexing='ij')]
weights = 2*np.pi*np.outer(wr*radius**2, wtheta).ravel()
rel = np.stack([rad*np.sqrt(1 - cosine**2), 0*rad, rad*cosine], -1)
direct = centre_integrals(pair_k, pair_l, rel) @ weights
contact = centre_integrals(pair_k, pair_l, np.array([[0.0, 0.0, 1e-6]]))[0, 0]
formula = [float(m) for m in elements(pair_k, pair_l, 1.4)]
chosen = np.array([formula[i] for i in (0, 1, 3, 4, 7)])
assert np.allclose(direct, chosen, rtol=2e-4, atol=1e-5), (direct, chosen)
assert abs(contact/formula[6] - 1) < 1e-4
# symmetrized matrices are symmetric, which the block construction below uses
forward = sum(np.array(elements(pair_k, p, 1.4), float) for p in images(pair_l))
backward = sum(np.array(elements(pair_l, p, 1.4), float) for p in images(pair_k))
assert np.allclose(forward, backward, rtol=1e-9, atol=1e-11), (forward, backward)

# ---- test: contact coefficient for the singlet from explicit spin matrices
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
s1s2 = sum(np.kron(m, m) for m in pauli)/4
singlet = np.array([0, 1, -1, 0])/np.sqrt(2)
spin_product = (singlet @ s1s2 @ singlet).real
contact_factor = -np.pi - 8*np.pi/3*spin_product
assert abs(contact_factor - np.pi) < 1e-12

# ---- atomic limit from the 1s function, tested against the Dirac energy
p4_atom = quad(lambda r: 4*(r - 2)**2*np.exp(-2*r), 0, 40)[0]
delta_atom = 1/quad(lambda r: 4*np.pi*r*r*np.exp(-2*r), 0, 40)[0]
atom_terms = np.array([-p4_atom/8, np.pi/2*delta_atom, 0.0, 0.0])
dirac_energy = (np.sqrt(1 - alpha**2) - 1)/alpha**2
dirac_coefficient = (dirac_energy + 0.5)/alpha**2
assert abs(atom_terms.sum() - dirac_coefficient) < 1e-5

# ---- basis; centres in units of R/2
tempered = 0.08*2.8**np.arange(17)
rows = []
# smooth products
for i in range(5):
    for j in range(i, 5):
        rows += [(tempered[i], tempered[j], 0, 1, 1),
                 (tempered[i], tempered[j], 0, 1, -1)]
# nuclear cusps: one steep electron, the other spread over the molecule
for n in range(5, 17):
    big = tempered[n]
    for small in tempered[:min(n + 1, 7) if n < 10 else 5]:
        rows += [(big, small, 0, 1, 1), (big, small, 0, 1, -1)]
    rows += [(big, 0.3, 0, 1, 0), (big, 0.9, 0, 1, 0)]
    if n < 10:
        rows += [(big, 0.6, 0, 1, 0.5), (big, 0.6, 0, 1, -0.5)]
# electron-electron cusp: steep in r12, the pair spread over the molecule
pair_places = [(e, 1) for e in (0.1, 0.28, 0.8, 2.2, 6.2)]
pair_places += [(e, 0) for e in (0.12, 0.35, 1.0)] + [(e, 0.5) for e in (0.4, 1.2)]
steep_c = 8*3.2**np.arange(7)
for c in steep_c:
    rows += [(e, e, c, place, place) for e, place in pair_places]
# quasi-random correlated functions
n_random = 370
q = qmc.Halton(d=5, scramble=False).random(n_random + 1)[1:]
low, high = 0.09, 5.0
random_set = np.column_stack([low*(high/low)**q[:, 0], low*(high/low)**q[:, 1],
                              0.03*(8/0.03)**q[:, 2],
                              np.clip(4*q[:, 3] - 2, -1, 1),
                              np.clip(4*q[:, 4] - 2, -1, 1)])
basis = np.vstack([np.array(rows, float), random_set])


def matrices(R, radii=(), block=40):
    """Symmetrized, normalized matrices, built block by block."""
    n = len(basis)
    params = [basis[:, 0], basis[:, 1], basis[:, 2],
              basis[:, 3]*R/2, basis[:, 4]*R/2]
    full = [np.empty((n, n)) for _ in range(8 + 2*len(radii))]
    for start in range(0, n, block):
        end = min(start + block, n)
        bra = [v[start:end, None] for v in params]
        total = None
        for image in images(params):
            part = elements(bra, [v[None, :end] for v in image], R, radii)
            total = part if total is None else [x + y for x, y in zip(total, part)]
        for m, p in zip(full, total):
            m[start:end, :end] = p
            m[:end, start:end] = p.T
    scale = 1/np.sqrt(np.diag(full[0]))
    return [0.5*(m + m.T)*scale[:, None]*scale[None, :] for m in full]


def ground_state(mats, R, size=None):
    """Total energy, virial sum 2T+V, raw expectation values, four terms."""
    m = [x[:size, :size] for x in mats]
    val, vec = eigh(m[0])
    keep = val > 1e-11
    X = vec[:, keep]/np.sqrt(val[keep])
    H = X.T @ (m[1] + m[2] + m[3]) @ X
    energy, y = eigh(0.5*(H + H.T), subset_by_index=[0, 0])
    psi = X @ y[:, 0]
    ev = [psi @ x @ psi for x in m]
    terms = np.array([-ev[4]/8, np.pi/2*ev[5], contact_factor*ev[6], -ev[7]/2])
    return energy[0] + 1/R, energy[0] + ev[1] + 1/R, ev, terms


bond_lengths = np.array([0.75, 0.85, 1.0, 1.2, 1.4, 1.7, 2.1, 2.5])
R_fixed = bond_lengths[4]
radii = np.array([0.1, 0.2, 0.3])
energies, virials, kinetics, all_terms = [], [], [], []
for R in bond_lengths:
    mats = matrices(R, radii if R == R_fixed else ())
    E, vir, ev, terms = ground_state(mats, R)
    energies.append(E)
    virials.append(vir)
    kinetics.append(ev[1])
    all_terms.append(terms)
    if R == R_fixed:
        E_fixed, ev_fixed, terms_fixed = E, ev, terms
        smaller = ground_state(mats, R, len(basis) - n_random//3)
energies, all_terms = np.array(energies), np.array(all_terms)
degree = len(bond_lengths) - 1
electronic = Polynomial.fit(bond_lengths, energies - 1/bond_lengths, degree)


def extrapolate(density, cusp):
    """Density at contact from finite radii; exact slope/value ratio = cusp."""
    powers = np.column_stack([np.ones(3), radii**2, radii**3])
    return np.linalg.solve(powers, density*np.exp(-cusp*radii))[0]


contact_ee = extrapolate(np.array(ev_fixed[8::2]), 1.0)
contact_nuc = extrapolate(np.array(ev_fixed[9::2]), -2.0)

# interpolated slope and direct energy difference
R_slope, h = bond_lengths[5], 0.02
E_plus = ground_state(matrices(R_slope + h), R_slope + h)[0]
E_minus = ground_state(matrices(R_slope - h), R_slope - h)[0]
slope_direct = (E_plus - E_minus)/(2*h)
slope_fit = electronic.deriv()(R_slope) - 1/R_slope**2

# virial residual 2T + V + R dE/dR, of first order in the wave-function error;
# a uniform rescaling would gain about residual^2/(4T) in energy
virial_errors, rescaling_gains = [], []
for i in (3, 4, 5):
    R = bond_lengths[i]
    residual = virials[i] + R*(electronic.deriv()(R) - 1/R**2)
    virial_errors.append(abs(residual))
    rescaling_gains.append(residual**2/(4*kinetics[i]))

# separated atoms
R_far = 10.0
E_far, _, _, terms_far = ground_state(matrices(R_far), R_far)

# independent full configuration interaction in an orbital basis
shells = [[0, [e, 1.0]] for e in tempered[:13]]
shells += [[1, [e, 1.0]] for e in (0.25, 0.8, 2.6)] + [[2, [0.9, 1.0]]]
mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R_fixed)]], unit='Bohr',
            basis={'H': shells}, verbose=0)
mf = scf.RHF(mol).run()
solver = fci.FCI(mf)
E_ci, ci_vector = solver.kernel()
dm = solver.make_rdm1(ci_vector, mf.mo_coeff.shape[1], 2)
orbitals = mol.eval_gto('GTOval_sph', mol.atom_coords()) @ mf.mo_coeff
density_ci = np.einsum('gi,ij,gj->', orbitals, dm, orbitals)

# ---- vibrational ground state and average of each term
grid = np.linspace(0.7, 2.55, 1001)
step = grid[1] - grid[0]
inner = grid[1:-1]
mu = proton_mass/2
potential = electronic(inner) + 1/inner
E_vib, chi = eigh_tridiagonal(potential + 1/(mu*step**2),
                              np.full(len(inner) - 1, -0.5/(mu*step**2)),
                              select='i', select_range=(0, 0))
prob = chi[:, 0]**2
terms_vib = np.array([prob @ Polynomial.fit(bond_lengths, all_terms[:, i],
                                            degree)(inner) for i in range(4)])
D_fixed = 2*atom_terms - terms_fixed
D_vib = 2*atom_terms - terms_vib
basis_change = (terms_fixed.sum() - smaller[3].sum())*unit_cm

names = ['mass-velocity', 'nuclear Darwin', 'electron contact', 'orbit-orbit']
print(f'alpha^2 hartree = {unit_cm:.4f} cm^-1')
print(f'proton mass = {proton_mass:.3f} electron masses')
print(f'number of basis functions = {len(basis)}')
print(f'1s atom: <p^4> = {p4_atom:.6f} a.u., <delta> = {delta_atom:.6f} bohr^-3')
print(f'1s atom: e_H = {atom_terms.sum():.6f} alpha^2 hartree')
print(f'Dirac energy gives e_H = {dirac_coefficient:.6f} alpha^2 hartree')
print(f'singlet s1.s2 = {spin_product:.4f}')
print(f'fixed bond length R = {R_fixed:.2f} bohr')
print(f'H2 energy at R = {E_fixed:.6f} hartree')
print(f'orbital CI energy at R = {E_ci:.6f} hartree')
print(f'<p1^4+p2^4> = {ev_fixed[4]:.4f} a.u.')
print(f'sum of four <delta(r_iA)> = {ev_fixed[5]:.5f} bohr^-3')
print(f'same sum extrapolated with the cusp condition = {contact_nuc:.5f} bohr^-3')
print(f'same sum from orbital CI = {density_ci:.5f} bohr^-3')
print(f'<delta(r12)> = {ev_fixed[6]:.5f} bohr^-3')
print(f'<delta(r12)> extrapolated with the cusp condition = {contact_ee:.5f} bohr^-3')
print(f'integral grad1.T.grad2 = {ev_fixed[7]:.5f} a.u.')
print('term: two atoms, H2 at R, H2 in v=0 (alpha^2 hartree)')
for i, name in enumerate(names):
    print(f'  {name}: {2*atom_terms[i]:.5f}, {terms_fixed[i]:.5f}, {terms_vib[i]:.5f}')
print(f'  sum: {2*atom_terms.sum():.5f}, {terms_fixed.sum():.5f}, {terms_vib.sum():.5f}')
print('contribution to D: at R, in v=0 (cm^-1)')
for i, name in enumerate(names):
    print(f'  {name}: {D_fixed[i]*unit_cm:.3f}, {D_vib[i]*unit_cm:.3f}')
print(f'  sum: {D_fixed.sum()*unit_cm:.3f}, {D_vib.sum()*unit_cm:.3f}')
print(f'v=0 correction to D = {D_vib.sum()*alpha**2:.3e} hartree')
print(f'v=0 mean bond length = {prob @ inner:.4f} bohr')
print(f'v=0 energy = {E_vib[0]:.6f} hartree')
print(f'nonrelativistic D0 = {(-1 - E_vib[0])*to_cm:.1f} cm^-1')
print(f'change of D at R, last {n_random//3} functions = {-basis_change:.4f} cm^-1')
print(f'slope at {R_slope:.1f} bohr: interpolated {slope_fit:.5f}, '
      f'direct {slope_direct:.5f} hartree/bohr')
print(f'largest virial residual = {max(virial_errors):.1e} hartree')
print(f'largest rescaling gain = {max(rescaling_gains):.1e} hartree')
print(f'separated atoms, R = {R_far:.1f} bohr: E = {E_far:.6f} hartree')
print(f'separated atoms: e = {terms_far.sum():.5f} alpha^2 hartree')

# ---- accuracy tests on the computed molecule
assert abs(slope_fit - slope_direct) < 3e-4
assert max(rescaling_gains) < 1e-6
assert abs(E_far + 1) < 2e-4
assert abs(terms_far.sum() - 2*atom_terms.sum()) < 3e-3
assert 0 < E_ci - E_fixed < 4e-3
assert abs(density_ci/ev_fixed[5] - 1) < 0.015
assert abs(contact_nuc/ev_fixed[5] - 1) < 0.01
assert abs(contact_ee/ev_fixed[6] - 1) < 0.02
assert abs(basis_change) < 0.03
# tolerance: finite Gaussian basis and neglected nonadiabatic averaging
assert abs(D_vib.sum()*unit_cm + 0.53) < 0.02
print('no test failed')
```

It prints:

```
alpha^2 hartree = 11.6873 cm^-1
proton mass = 1836.153 electron masses
number of basis functions = 642
1s atom: <p^4> = 5.000000 a.u., <delta> = 0.318310 bohr^-3
1s atom: e_H = -0.125000 alpha^2 hartree
Dirac energy gives e_H = -0.125003 alpha^2 hartree
singlet s1.s2 = -0.7500
fixed bond length R = 1.40 bohr
H2 energy at R = -1.174450 hartree
orbital CI energy at R = -1.173421 hartree
<p1^4+p2^4> = 13.2298 a.u.
sum of four <delta(r_iA)> = 0.91888 bohr^-3
same sum extrapolated with the cusp condition = 0.91938 bohr^-3
same sum from orbital CI = 0.91479 bohr^-3
<delta(r12)> = 0.01680 bohr^-3
<delta(r12)> extrapolated with the cusp condition = 0.01675 bohr^-3
integral grad1.T.grad2 = 0.09518 a.u.
term: two atoms, H2 at R, H2 in v=0 (alpha^2 hartree)
  mass-velocity: -1.25000, -1.65372, -1.62838
  nuclear Darwin: 1.00000, 1.44337, 1.41985
  electron contact: 0.00000, 0.05278, 0.05096
  orbit-orbit: 0.00000, -0.04759, -0.04633
  sum: -0.25000, -0.20516, -0.20390
contribution to D: at R, in v=0 (cm^-1)
  mass-velocity: 4.718, 4.422
  nuclear Darwin: -5.182, -4.907
  electron contact: -0.617, -0.596
  orbit-orbit: 0.556, 0.542
  sum: -0.524, -0.539
v=0 correction to D = -2.455e-06 hartree
v=0 mean bond length = 1.4482 bohr
v=0 energy = -1.164510 hartree
nonrelativistic D0 = 36105.7 cm^-1
change of D at R, last 123 functions = 0.0001 cm^-1
slope at 1.7 bohr: interpolated 0.06846, direct 0.06849 hartree/bohr
largest virial residual = 3.7e-04 hartree
largest rescaling gain = 3.3e-08 hartree
separated atoms, R = 10.0 bohr: E = -0.999988 hartree
separated atoms: e = -0.24996 alpha^2 hartree
no test failed
```
